# Detailed balance and transfer coefficients in Marcus–Hush–Chidsey electrode kinetics, part 1

(Sections cited here and not found follow in the later parts.)

Consider a molecule fixed near a metal electrode, with a single empty orbital that can take one electron from the metal, and suppose for the moment that the nuclei of the molecule and of the solvent do not notice whether the orbital is filled. The molecule is called O when the orbital is empty and R when it is filled. Energies of metal levels, $\varepsilon$, are measured from the Fermi level, and $\Delta$ is the energy of the orbital measured from the same zero. Rydberg atomic units are used: $\hbar=1$, energies in Ry, lengths in bohr, rates in Ry$/\hbar$. With $\beta=1/kT$ the metal levels are occupied with probability $f(\varepsilon)=1/(e^{\beta\varepsilon}+1)$, and the Hamiltonian, with the electrochemical potential times the electron number subtracted, is

$$H=\Delta\,c_a^\dagger c_a+\sum_k\varepsilon_k\,c_k^\dagger c_k+\sum_k\left(V_k\,c_a^\dagger c_k+V_k^*\,c_k^\dagger c_a\right).$$

Spin is left out: one spin orbital $a$ is coupled to one band. Let the system start in a determinant in which $a$ is empty and each metal level is filled or empty. The coupling connects it to determinants in which one electron has moved from a filled level $k$ to $a$, with a matrix element of modulus $|V_k|$ and an energy change $\omega_k=\Delta-\varepsilon_k$. To first order in $V$ the amplitude of that final state is $-iV_k\int_0^t e^{i\omega_k t'}dt'$ up to a sign from fermion ordering, and its squared modulus is $|V_k|^2\sin^2(\omega_kt/2)/(\omega_k/2)^2$. The final determinants for different $k$ are orthogonal, so their probabilities add, and the thermal average over initial determinants supplies the probability $f(\varepsilon_k)$ that level $k$ was filled. With a density of levels $\rho(\varepsilon)$ and $|V(\varepsilon)|^2$ the mean squared coupling at energy $\varepsilon$,

$$p_R(t)=\int d\varepsilon\,\rho(\varepsilon)|V(\varepsilon)|^2f(\varepsilon)\,\frac{\sin^2[(\Delta-\varepsilon)t/2]}{[(\Delta-\varepsilon)/2]^2}.$$

The last factor is a peak of width about $2\pi/t$ centred at $\varepsilon=\Delta$. The substitution $s=(\Delta-\varepsilon)t/2$ gives its area as $2t\int\sin^2 s/s^2\,ds=2\pi t$. Once $t\gg\beta$ the peak is narrower than the scale $kT$ on which $f$ varies (and $\rho|V|^2$ is taken to vary no faster), so the smooth factors come out of the peak at $\varepsilon=\Delta$ and the part of $p_R$ that grows with time is $\Gamma(\Delta)f(\Delta)\,t$, with

$$\Gamma(\varepsilon)=2\pi|V(\varepsilon)|^2\rho(\varepsilon).$$

The tails of the peak add a term that does not grow: for constant $\Gamma$ it is $(\Gamma/2\pi)\int_0^\infty d\omega\,[f(\Delta+\omega)+f(\Delta-\omega)-2f(\Delta)]\,4\sin^2(\omega t/2)/\omega^2$, and since the bracket is of order $\beta^2\omega^2$ at small $\omega$ and at most 2 in size at large $\omega$, the term is bounded by a constant times $\Gamma/kT$ at all times. It can exceed $\Gamma f t$ when $f(\Delta)$ is exponentially small. It adds nothing to the rate at this order in the coupling, but when $f(\Delta)$ is not large compared with $\Gamma/kT$ the occupation at fixed $\Delta$ need not be described by the golden-rule rate alone. First order requires both that the initial state is not depleted, $\Gamma f t\ll1$, and that the filled orbital has not yet emptied again, $\Gamma(1-f)t\ll1$; together these mean $t\ll1/\Gamma$, and the window $\beta\ll t\ll1/\Gamma$ exists only if $\Gamma\ll kT$. This is the weak-coupling condition at fixed nuclei. It does not by itself make the electrode reaction nonadiabatic: when the nuclei move, $\Gamma$ must also be small against the rate at which they relax, which is assumed separately below. The same argument for a filled orbital needs an empty final level, present with probability $1-f$. The golden-rule rates at fixed $\Delta$ are therefore

$$w_{\rm fill}=\Gamma(\Delta)f(\Delta),\qquad w_{\rm empty}=\Gamma(\Delta)\,[1-f(\Delta)].\tag{1}$$

For constant $\Gamma$ the occupation obeys $\dot n=\Gamma f(1-n)-\Gamma(1-f)n=\Gamma(f-n)$, so an orbital that starts empty has $n(t)=f(\Delta)(1-e^{-\Gamma t})$. Because $H$ is a one-body operator, this can be compared with the exact motion: $c_a(t)=U_{aa}c_a+\sum_kU_{ak}c_k$ with $U=e^{-iht}$ and $h$ the one-electron matrix, so $n(t)=\sum_kf(\varepsilon_k)|U_{ak}|^2$ for an empty start, and by unitarity $1-n(t)=\sum_k(1-f(\varepsilon_k))|U_{ak}|^2$ for a filled start. The program diagonalizes $h$ for a level at $\Delta=kT$ and 800 band states spread evenly over $40\,kT$ about the Fermi level. At $t=1/\Gamma$ the rate equation gives $n=0.17000$, and the exact occupation exceeds this by $0.00687$ for $\Gamma/kT=0.1$ and by $0.00345$ for $\Gamma/kT=0.05$, about 4% and 2% of the golden-rule value. These figures belong to this finite band; in an infinitely wide flat band with the same $\Gamma$ the excess is about 11% larger in both cases. The program asserts that the errors for filling and for emptying are below $0.15\,\Gamma/kT$ and that the filling error roughly halves when $\Gamma$ is halved. That the error comes mainly from the lifetime broadening of the level, which makes it sample $f$ over a range of energies, is a conjecture that the test does not isolate.

The electrode potential $E$ enters through the electrochemical potential of the metal electrons, $\mu=\mu_0-eE$ with $e>0$: a more positive electrode holds its electrons at lower energy. It is assumed throughout that the whole change of potential falls between the metal and the molecule and that the band moves rigidly with the Fermi level. Then $\Delta$, being measured from $\mu$, rises by $e\,dE$ when $E$ rises by $dE$. In the case at hand O and R are equally likely when $\Delta=0$; calling that potential $E^0$, one has $\Delta=\eta$ with $\eta=e(E-E^0)$. The overpotential $\eta$ is always treated as an energy, which keeps the value of $e$ in Rydberg units out of the formulas, and $x=\beta\eta$. For constant $\Gamma$,

$$k_{\rm red}=\frac{\Gamma}{e^{x}+1},\qquad k_{\rm ox}=\frac{\Gamma}{e^{-x}+1},\qquad\frac{k_{\rm red}}{k_{\rm ox}}=\frac{e^{-x}+1}{e^{x}+1}=e^{-x},$$

where the last step follows on multiplying numerator and denominator by $e^{x}$, which turns the numerator into $1+e^x$ and leaves $e^x(e^x+1)$ below. The cathodic and anodic transfer coefficients are defined as the logarithmic slopes

$$\alpha_c=-\frac{d\ln k_{\rm red}}{dx},\qquad\alpha_a=\frac{d\ln k_{\rm ox}}{dx},$$

with signs chosen so that both are positive when a positive overpotential slows reduction and speeds oxidation. Here $\alpha_c=e^x/(e^x+1)=1-f(\eta)=\tfrac12+\tfrac12\tanh(x/2)=\tfrac12+x/4+O(x^3)$. In this stripped model the ratio of rates is a Boltzmann factor, the transfer coefficient is the probability that the metal level in use is empty, it equals $\tfrac12$ at $\eta=0$, it has slope $\tfrac14$ there, and the reduction rate saturates at $\Gamma$ for large negative $\eta$. There is no activation barrier: $k_{\rm red}(0)=\Gamma/2$.

The barrier appears when the nuclei respond to the charge. Let $q$ stand for all nuclear coordinates of molecule and solvent, $U_O(q)$ for the energy of the oxidized system and $U_R(q)$ for that of the reduced system with its extra electron. A transfer at fixed $q$ from a metal level of absolute energy $\mu+\varepsilon$ conserves energy when $U_O+\mu+\varepsilon=U_R$, so the role of the orbital energy is played by the vertical gap

$$\Delta(q)=U_R(q)-U_O(q)-\mu .$$

Four assumptions turn (1) into an electrode rate. The nuclei are classical, which requires $\hbar\omega_j\ll kT$ for every mode that changes the gap, and they are taken as fixed during the electronic transition. The coupling does not depend on $q$ (the Condon approximation). The nuclei relax to the Boltzmann distribution of the current charge state in a time short compared with $1/\Gamma$, so that configurations used up by a transfer are replenished. Metal and solvent share one temperature. The rates are then averages of (1) over the Boltzmann distribution of the initial state,

$$k_{\rm red}=\frac1{Z_O}\int dq\,e^{-\beta U_O}\,\Gamma(\Delta)f(\Delta),\qquad k_{\rm ox}=\frac1{Z_R}\int dq\,e^{-\beta(U_R-\mu)}\,\Gamma(\Delta)[1-f(\Delta)],\tag{2}$$

with $Z_O=\int dq\,e^{-\beta U_O}$ and $Z_R=\int dq\,e^{-\beta(U_R-\mu)}$. The momenta have dropped out because the kinetic energy is the same in both states and the integrands depend on $q$ alone. The ratio $Z_R/Z_O$ is the equilibrium ratio of populations of R and O when the electron is exchanged with a reservoir at $\mu$. Since $Z_R\propto e^{\beta\mu}\propto e^{-\beta eE}$, there is one potential $E^0$ at which $Z_R=Z_O$, and at any other potential

$$\frac{Z_R}{Z_O}=e^{-\beta e(E-E^0)}=e^{-x}.\tag{3}$$

The overpotential is thus the free energy of reduction, $\eta=-kT\ln(Z_R/Z_O)$, for any pair of surfaces.

The Marcus model takes both surfaces harmonic with the same force constants $K_j$ and minima displaced by $d_j$:

$$U_O=\sum_j\tfrac12K_jq_j^2,\qquad U_R-\mu=\eta+\sum_j\tfrac12K_j(q_j-d_j)^2 .$$

The constant in the second expression is indeed the $\eta$ of (3), because the shift $q_j\to q_j+d_j$ turns the integral in $Z_R$ into $e^{-\beta\eta}Z_O$. On subtracting, the quadratic terms cancel, which is the consequence of equal force constants, and

$$\Delta(q)=\eta+\lambda-\sum_jK_jd_jq_j,\qquad\lambda=\sum_j\tfrac12K_jd_j^2 .$$

The reorganization energy $\lambda$ is the energy of the R surface at the O minimum above its own minimum, and equally that of the O surface at the R minimum. The integrands of (2) depend on $q$ only through the Boltzmann factor and $\Delta$, so inserting $1=\int d\varepsilon\,\delta(\varepsilon-\Delta(q))$ gives $k_{\rm red}=\int d\varepsilon\,\Gamma f\,P_O(\varepsilon)$ with $P_O(\varepsilon)=\langle\delta(\varepsilon-\Delta)\rangle_O$, the distribution of the gap in state O. It is found from $\delta(z)=(2\pi)^{-1}\int d\tau\,e^{i\tau z}$ and the Gaussian integral

$$\int_{-\infty}^{\infty}ds\,e^{-as^2+ibs}=\sqrt{\pi/a}\;e^{-b^2/4a}\qquad(a>0),\tag{4}$$

which follows from completing the square, $-as^2+ibs=-a(s-ib/2a)^2-b^2/4a$, and moving the contour back to the real axis, as the integrand is entire and decays at both ends. The Boltzmann weight is a product over modes, and (4) with $a=\beta K_j/2$, $b=\tau K_jd_j$, divided by its value at $b=0$, gives $\langle e^{i\tau K_jd_jq_j}\rangle_O=\exp(-\tau^2K_j^2d_j^2/2\beta K_j)=\exp(-\tau^2kT\cdot\tfrac12K_jd_j^2)$. The product over $j$ is $e^{-\tau^2\lambda kT}$. Then

$$P_O(\varepsilon)=\frac1{2\pi}\int d\tau\,e^{i\tau(\varepsilon-\eta-\lambda)}e^{-\tau^2\lambda kT}=\frac1{2\pi}\sqrt{\frac{\pi}{\lambda kT}}\;e^{-(\varepsilon-\eta-\lambda)^2/4\lambda kT}=G(\lambda+\eta-\varepsilon),$$

by (4) again with $a=\lambda kT$, where

$$G(z)=\frac{1}{\sqrt{4\pi\lambda kT}}\;e^{-z^2/4\lambda kT}$$

is a normalized Gaussian of variance $2\lambda kT$. In state R one writes $q_j=d_j+q_j'$, where $q'_j$ has the distribution that $q_j$ had in O. Since $\sum_jK_jd_j^2=2\lambda$, the gap is $\Delta=\eta-\lambda-\sum_jK_jd_jq_j'$, and the same steps give $P_R(\varepsilon)=G(\varepsilon-\eta+\lambda)$. The number of modes and their separate force constants have disappeared; only $\lambda$ is left. The rates are

$$k_{\rm red}=\int d\varepsilon\,\Gamma(\varepsilon)f(\varepsilon)\,G(\lambda+\eta-\varepsilon),\qquad k_{\rm ox}=\int d\varepsilon\,\Gamma(\varepsilon)[1-f(\varepsilon)]\,G(\lambda-\eta+\varepsilon),\tag{5}$$

and with $\Gamma$ constant over the energies that matter these are the Marcus–Hush–Chidsey (MHC) rates. Each slice $d\varepsilon$ is a Marcus rate $2\pi|V|^2G(\lambda+\Delta G)$ for transfer between the molecule and one metal level, with reaction free energy $\Delta G=\eta-\varepsilon$ for reduction (a higher donor level makes it more favourable) and $\Delta G=\varepsilon-\eta$ for oxidation, counted with the number $\rho f\,d\varepsilon$ of filled or $\rho(1-f)\,d\varepsilon$ of empty levels. As $\lambda\to0$ the Gaussian becomes $\delta(\varepsilon-\eta)$ and the opening model returns. The program evaluates (2) directly on a two-dimensional grid of two unlike modes, with no use of the Gaussian, and asserts that the mean gaps are $\pm\lambda$ at $\eta=0$, that the variance is $2\lambda kT$, and that $\ln k_{\rm red}$ and $\ln k_{\rm ox}$ agree with (5) to $10^{-9}$ at four overpotentials, for a constant and for an energy-dependent $\Gamma$.

Detailed balance can be read from (2) before any model of the surfaces is chosen. From $1-f=e^{\beta\varepsilon}/(e^{\beta\varepsilon}+1)$ one has $f(\varepsilon)=e^{-\beta\varepsilon}[1-f(\varepsilon)]$. Setting $\varepsilon=\Delta(q)$ and using $U_O+\Delta=U_R-\mu$,

$$e^{-\beta U_O(q)}f(\Delta)=e^{-\beta(U_O+\Delta)}[1-f(\Delta)]=e^{-\beta(U_R(q)-\mu)}[1-f(\Delta)] .$$

The two integrands in (2) are therefore equal at every nuclear configuration, the factor $\Gamma(\Delta)$ being common to both. Integration gives $Z_Ok_{\rm red}=Z_Rk_{\rm ox}$, and with (3)

$$\frac{k_{\rm red}}{k_{\rm ox}}=e^{-\beta\eta}.\tag{6}$$

The proof used neither harmonic surfaces nor a flat band, and a coupling that depends on $q$ would also be a common factor. It used that both directions have the same squared matrix element and that the $\beta$ in $f$ is the $\beta$ in the Boltzmann weight. The same result can be traced in (5). With $u=\beta\varepsilon$ and $\Lambda=\beta\lambda$ the exponent of $G(z)$ is $-(\beta z)^2/4\Lambda$, and with $v=x-u$

$$\frac{G(\lambda+\eta-\varepsilon)}{G(\lambda-\eta+\varepsilon)}=\exp\left[-\frac{(\Lambda+v)^2-(\Lambda-v)^2}{4\Lambda}\right]=\exp\left[-\frac{4\Lambda v}{4\Lambda}\right]=e^{-(x-u)} .$$

The Fermi factors contribute $e^{-u}$, and the product $e^{-u}e^{-(x-u)}=e^{-x}$ is the same for every metal level, so it passes through the integral. The cancellation of $\Lambda$ depends on the variance being exactly $2\lambda kT$ when the centres are $2\lambda$ apart. Two Gaussians with these centres and a common variance $\sigma^2$ would give the ratio $\exp[-2\lambda(\eta-\varepsilon)/\sigma^2]$, which cancels the Fermi factor only for $\sigma^2=2\lambda kT$. Width and reorganization energy cannot be adjusted separately without losing (6) as a relation valid at every $\eta$; with another width it can survive at an isolated overpotential, for instance at $\eta=0$ in a flat or even band, where symmetry keeps the two rates equal.

Detailed balance, (6), has been derived from the averaged rates (2) for any nuclear surfaces and traced again in the Marcus–Hush–Chidsey rates (5). It remains to see how it fails when the electrons have another temperature, what follows from it, and what fixes the transfer coefficient, which it leaves open.

Numbers in the example were calculated in double precision.
